**Equilibrium mean energy in a Gaussian density of states**

For nondegenerate carriers in a Gaussian density of states of width $\sigma$, the mean energy measured from the centre is $-\sigma^2/kT$, where $k$ is the Boltzmann constant and $T$ the temperature. The program integrates over the density of states for four pairs of width and temperature, and asserts that the mean, width, peak and normalization of the occupied distribution agree with the closed forms. With full Fermi–Dirac statistics at three carrier densities, it asserts that degeneracy raises the mean, that the shift obeys the covariance identity, and that it stays within the derived bound wherever the bound applies. It also asserts the formula for the mean when the low-energy tail is cut off. For $\sigma=0.10$ eV and 300 K the output gives $-0.387$ eV in the Boltzmann limit. At $10^{-8}$ carriers per site, full statistics raises this by 1.4 meV; at $1.5\times10^{-4}$ carriers per site the mean is $-0.324$ eV. The printed field and Coulomb figures are estimates of scale, not solutions of the hopping problem. The printed waiting time is for a single jump from a level at the mean to one at the centre, at the assumed rates; it is not the equilibration time, which can be far longer.

## Verification by program

```python
# Result under test: nondegenerate carriers in a Gaussian density of states
# of width sigma, centred at E = 0, have equilibrium mean energy -sigma^2/(kT).
# Energies are in eV, temperatures in K, densities in cm^-3.
# s = sigma/(kT); c = carriers per site; E_F = Fermi level from the centre.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import expit
from scipy.stats import norm

k_eV = const.k / const.e


def integrate(y, x):
    return float(np.sum((y[1:] + y[:-1]) * np.diff(x)) / 2)


def dos(energy, sigma):
    return np.exp(-energy**2 / (2 * sigma**2)) / (sigma * np.sqrt(2 * np.pi))


def average(quantity, weight, energy):
    return integrate(quantity * weight, energy) / integrate(weight, energy)


# Boltzmann statistics: direct integrals against the closed forms
for width, temp in [(0.05, 300.0), (0.10, 300.0), (0.10, 398.0), (0.15, 250.0)]:
    kt = k_eV * temp
    grid = np.linspace(-17 * width, 10 * width, 27001)
    weight = dos(grid, width) * np.exp(-grid / kt)
    mean = average(grid, weight, grid)
    spread = np.sqrt(average((grid - mean)**2, weight, grid))
    assert abs(mean + width**2 / kt) < 1e-8
    assert abs(spread - width) < 1e-8
    assert abs(grid[np.argmax(weight)] + width**2 / kt) < 0.002 * width
    log_total = np.log(integrate(weight, grid))
    assert abs(log_total - width**2 / (2 * kt**2)) < 1e-8

# Example inputs
sigma, T = 0.10, 300.0
site_density, carrier_density = 1e21, 1e13
thickness_nm, eps_r = 100.0, 2.7
field_low, field_high = 0.01, 1.0      # MV/cm
kT = k_eV * T
s = sigma / kT
E = np.linspace(-1.7, 1.0, 27001)
g = dos(E, sigma)
boltz = g * np.exp(-E / kT)
mean_B = average(E, boltz, E)
assert round(-mean_B, 3) == 0.387


# Full Fermi statistics at fixed carriers per site
def fermi_state(c):
    def mismatch(ef):
        return np.log(integrate(g * expit((ef - E) / kT), E) / c)
    ef = brentq(mismatch, -1.5, 0.5, xtol=1e-13)
    f = expit((ef - E) / kT)
    return ef, average(E, g * f, E), f


c_example = carrier_density / site_density
length_m = thickness_nm * 1e-9


def capacitor_density(field):
    return eps_r * const.epsilon_0 * field * 1e8 / (const.e * length_m) * 1e-6


n_low, n_high = capacitor_density(field_low), capacitor_density(field_high)
states = [fermi_state(n / site_density)
          for n in (carrier_density, n_low, n_high)]
for ef, mean_F, f in states:
    shift = mean_F - mean_B
    f_avg = average(f, boltz, E)
    cov = average(E * f, boltz, E) - mean_B * f_avg
    assert shift > 0
    assert abs(shift + cov / (1 - f_avg)) < 1e-9
    delta = np.exp(ef / kT + 1.5 * s**2)
    assert f_avg <= delta
    if delta < 1:
        assert shift <= sigma * np.sqrt(delta) / (1 - delta)
assert states[0][1] < states[1][1] < states[2][1]

EF, mean_example, f_example = states[0]
EF_boltz = kT * np.log(c_example) - sigma**2 / (2 * kT)
delta_example = np.exp(EF / kT + 1.5 * s**2)
assert delta_example < 1
bound = sigma * np.sqrt(delta_example) / (1 - delta_example)

# Tail cut: integral over the remaining levels against the formula
cut = -0.5
E_cut = np.linspace(cut, 1.0, 60001)
mean_cut = average(E_cut, dos(E_cut, sigma) * np.exp(-E_cut / kT), E_cut)
a = (cut + sigma**2 / kT) / sigma
assert abs(mean_cut - (-sigma**2 / kT + sigma * norm.pdf(a) / norm.sf(a))) < 1e-7

# Sites deeper than the mean, counted from the density of states
E_deep = np.linspace(-1.7, mean_B, 40001)
deep_fraction = integrate(dos(E_deep, sigma), E_deep)
assert abs(deep_fraction / norm.cdf(-s) - 1) < 1e-5


def boltzmann_mean(width, temp):
    x = np.linspace(-17 * width, 10 * width, 27001)
    return average(x, dos(x, width) * np.exp(-x / (k_eV * temp)), x)


# Scales of neglected effects; equil_time is the wait for one jump from the
# mean to the centre, not the time needed to reach equilibrium
spacing_nm = site_density**(-1 / 3) * 1e7
hop_low = field_low * 1e8 * spacing_nm * 1e-9
hop_high = field_high * 1e8 * spacing_nm * 1e-9
carrier_spacing_nm = carrier_density**(-1 / 3) * 1e7
coulomb = const.e / (4 * np.pi * const.epsilon_0 * eps_r
                     * carrier_spacing_nm * 1e-9)
attempt_rate, tunnel_exponent = 1e12, 10.0
equil_time = np.exp(tunnel_exponent + sigma**2 / kT**2) / attempt_rate
assert hop_low < 0.1 * kT and coulomb < 0.1 * kT

print(f"Width sigma: {sigma:.2f} eV")
print(f"Temperature: {T:.0f} K")
print(f"Thermal energy kT: {kT:.6f} eV")
print(f"Ratio s = sigma/kT: {s:.4f} (no unit)")
print(f"s squared: {s**2:.3f} (no unit)")
print(f"Mean energy, Boltzmann integral: {mean_B:.5f} eV")
print(f"Mean energy, -sigma^2/kT: {-sigma**2 / kT:.5f} eV")
print(f"Site density: {site_density:.1e} cm^-3")
print(f"Carrier density: {carrier_density:.1e} cm^-3")
print(f"Carriers per site: {c_example:.1e} (no unit)")
print(f"Fraction of sites below mean: {deep_fraction:.3e} (no unit)")
print(f"Density of sites below mean: {deep_fraction * site_density:.2e} cm^-3")
print(f"Fermi level, Boltzmann formula: {EF_boltz:.4f} eV")
print(f"Fermi level, full statistics: {EF:.4f} eV")
print(f"Mean minus Fermi level: {mean_example - EF:.4f} eV")
print(f"Mean energy, full statistics: {mean_example:.5f} eV")
print(f"Degeneracy shift: {1e3 * (mean_example - mean_B):.3f} meV")
print(f"Bound parameter delta: {delta_example:.4f} (no unit)")
print(f"Upper bound on shift: {1e3 * bound:.2f} meV")
print(f"Film thickness: {thickness_nm:.0f} nm")
print(f"Relative permittivity: {eps_r:.1f} (no unit)")
for label, field, n, state, hop in [
        ("Low field", field_low, n_low, states[1], hop_low),
        ("High field", field_high, n_high, states[2], hop_high)]:
    print(f"{label}: {field:.2f} MV/cm")
    print(f"{label}, capacitor charge density: {n:.3e} cm^-3")
    print(f"{label}, carriers per site: {n / site_density:.3e} (no unit)")
    print(f"{label}, Fermi level at that density: {state[0]:.4f} eV")
    print(f"{label}, mean energy at that density: {state[1]:.4f} eV")
    print(f"{label}, energy drop per site spacing: {1e3 * hop:.2f} meV")
print(f"Site spacing: {spacing_nm:.2f} nm")
print(f"Mean carrier spacing: {carrier_spacing_nm:.0f} nm")
print(f"Coulomb energy at carrier spacing: {1e3 * coulomb:.2f} meV")
print(f"Tail cut energy: {cut:.2f} eV")
print(f"Mean energy with cut tail: {mean_cut:.4f} eV")
print(f"Shift from cut tail: {1e3 * (mean_cut - mean_B):.1f} meV")
print(f"Boltzmann mean energy at 398 K: {boltzmann_mean(sigma, 398.0):.4f} eV")
print(f"Boltzmann mean energy for sigma 0.09 eV: {boltzmann_mean(0.09, T):.4f} eV")
print(f"Boltzmann mean energy for sigma 0.11 eV: {boltzmann_mean(0.11, T):.4f} eV")
print(f"Assumed attempt rate: {attempt_rate:.1e} s^-1")
print(f"Assumed tunnelling exponent: {tunnel_exponent:.0f} (no unit)")
print(f"Waiting time for one jump from mean to centre: {equil_time:.3f} s")
print("all good")
```

Running it gives:

```
Width sigma: 0.10 eV
Temperature: 300 K
Thermal energy kT: 0.025852 eV
Ratio s = sigma/kT: 3.8682 (no unit)
s squared: 14.963 (no unit)
Mean energy, Boltzmann integral: -0.38682 eV
Mean energy, -sigma^2/kT: -0.38682 eV
Site density: 1.0e+21 cm^-3
Carrier density: 1.0e+13 cm^-3
Carriers per site: 1.0e-08 (no unit)
Fraction of sites below mean: 5.483e-05 (no unit)
Density of sites below mean: 5.48e+16 cm^-3
Fermi level, Boltzmann formula: -0.6696 eV
Fermi level, full statistics: -0.6695 eV
Mean minus Fermi level: 0.2840 eV
Mean energy, full statistics: -0.38543 eV
Degeneracy shift: 1.384 meV
Bound parameter delta: 0.0317 (no unit)
Upper bound on shift: 18.38 meV
Film thickness: 100 nm
Relative permittivity: 2.7 (no unit)
Low field: 0.01 MV/cm
Low field, capacitor charge density: 1.492e+15 cm^-3
Low field, carriers per site: 1.492e-06 (no unit)
Low field, Fermi level at that density: -0.5379 eV
Low field, mean energy at that density: -0.3714 eV
Low field, energy drop per site spacing: 1.00 meV
High field: 1.00 MV/cm
High field, capacitor charge density: 1.492e+17 cm^-3
High field, carriers per site: 1.492e-04 (no unit)
High field, Fermi level at that density: -0.4067 eV
High field, mean energy at that density: -0.3244 eV
High field, energy drop per site spacing: 100.00 meV
Site spacing: 1.00 nm
Mean carrier spacing: 464 nm
Coulomb energy at carrier spacing: 1.15 meV
Tail cut energy: -0.50 eV
Mean energy with cut tail: -0.3627 eV
Shift from cut tail: 24.1 meV
Boltzmann mean energy at 398 K: -0.2916 eV
Boltzmann mean energy for sigma 0.09 eV: -0.3133 eV
Boltzmann mean energy for sigma 0.11 eV: -0.4680 eV
Assumed attempt rate: 1.0e+12 s^-1
Assumed tunnelling exponent: 10 (no unit)
Waiting time for one jump from mean to centre: 0.069 s
all good
```
